# Error in apparent band-gap narrowing from a wrong minority diffusivity: test program

```python
"""
Result under test: a saturation current J0 = q*n0*G(D), with
n0 = (ni^2/N)*exp(narrowing/kT), is inverted for the apparent narrowing.
If the assumed diffusivity is r times the true one, the error
(extracted minus true) is -kT*ln(r) for a narrow base (G = D/W), and
half of that for a thick region whose lifetime is known (G = sqrt(D/tau)).
Symbols: N acceptor doping, W width, D minority-electron diffusivity,
tau lifetime, L = sqrt(D*tau), ni intrinsic density, v exit velocity.
Lengths in cm, densities in cm^-3, energies in eV unless marked meV.
The currents come from a finite-volume solution of the continuity equation.
"""
import numpy as np
from scipy.constants import e as q, k as boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

T = 300.0
kT = boltzmann * T / q            # eV
kT_meV = 1e3 * kT
N = 1e19
W = 100e-7
mobility = 250.0                  # cm2/Vs
D = mobility * kT                 # cm2/s, Einstein relation
tau = 1e-7                        # s
L = np.sqrt(D * tau)
ni = 1e10
narrowing = 0.060                 # eV, the value to be recovered
v_exit = 1e7                      # cm/s
n0 = ni**2 * np.exp(narrowing / kT) / N


def solve_fluxes(width, D_of_x, n0_of_x, exit_velocity=1e20, cells=4000):
    """Entry and exit particle flux per unit of exp(qV/kT)-1.

    Solves d/dx(D n0 du/dx) = n0 u/tau, u(0) = 1, where u is the
    excess density divided by n0 and by exp(qV/kT)-1.
    The built-in field of graded doping is contained in n0(x).
    """
    x = np.linspace(0.0, width, cells + 1)
    h = width / cells
    middle = 0.5 * (x[1:] + x[:-1])
    link = D_of_x(middle) * n0_of_x(middle) / h
    loss = n0_of_x(x) * h / tau
    loss[0] *= 0.5
    loss[-1] *= 0.5
    exit_rate = exit_velocity * n0_of_x(x)[-1]
    diagonal = link + loss[1:]
    diagonal[:-1] += link[1:]
    diagonal[-1] += exit_rate
    bands = np.zeros((3, cells))
    bands[0, 1:] = -link[1:]
    bands[1] = diagonal
    bands[2, :-1] = -link[1:]
    source = np.zeros(cells)
    source[0] = link[0]
    u = solve_banded((1, 1), bands, source)
    return link[0] * (1.0 - u[0]) + loss[0], exit_rate * u[-1]


def constant(value):
    return lambda x: value + 0.0 * x


def extract_meV(J0, G):
    """Apparent narrowing in meV from J0 and a transport velocity G."""
    return kT_meV * np.log(J0 * N / (q * ni**2 * G))


true_meV = 1e3 * narrowing
full_error = kT_meV * np.log(2.0)

# Narrow base: collector current from the continuity equation
J0 = q * solve_fluxes(W, constant(D), constant(n0))[1]
found_right = extract_meV(J0, D / W)
found_half = extract_meV(J0, 0.5 * D / W)
found_double = extract_meV(J0, 2.0 * D / W)
assert abs(found_right - true_meV) < 0.01
assert abs(found_half - true_meV - full_error) < 0.01
assert abs(found_double - true_meV + full_error) < 0.01
assert abs(full_error - 18.0) < 0.5

# Base recombination: leading shift of the extracted value
recombination_shift = found_right - true_meV
assert np.isclose(recombination_shift, -kT_meV * (W / L)**2 / 6, rtol=0.01)


# Graded base: doping falls tenfold, diffusivity rises as doping falls
def doping(x):
    return N * 10.0**(-x / W)


def graded_D(x):
    return D * (N / doping(x))**0.3


J0_graded = q * solve_fluxes(
    W, graded_D, lambda x: n0 * N / doping(x))[1]
# integral of N/D over the base, with position in units of W
gummel_half = W * quad(
    lambda s: doping(s * W) / (0.5 * graded_D(s * W)), 0.0, 1.0)[0]
found_graded = kT_meV * np.log(J0_graded * gummel_half / (q * ni**2))
error_graded = found_graded - true_meV
assert abs(error_graded - full_error) < 0.01

# Thick region: current enters at x = 0 and recombines inside
J0_thick = q * solve_fluxes(12 * L, constant(D), constant(n0))[0]
error_known_L = extract_meV(J0_thick, 0.5 * D / L) - true_meV
error_known_tau = extract_meV(J0_thick, np.sqrt(0.5 * D / tau)) - true_meV
assert abs(error_known_L - full_error) < 0.01
assert abs(error_known_tau - 0.5 * full_error) < 0.01


# Intermediate thickness W = L, lifetime known, ideal far contact;
# the current is the one injected at x = 0, not the one collected
def finite_G(diffusivity, width):
    length = np.sqrt(diffusivity * tau)
    return diffusivity / length / np.tanh(width / length)


J0_middle = q * solve_fluxes(L, constant(D), constant(n0))[0]
assert abs(extract_meV(J0_middle, finite_G(D, L)) - true_meV) < 0.01
error_middle = extract_meV(J0_middle, finite_G(0.5 * D, L)) - true_meV
J0_middle_half = q * solve_fluxes(L, constant(0.5 * D), constant(n0))[0]
assert abs(error_middle
           - kT_meV * np.log(J0_middle / J0_middle_half)) < 0.01
assert 0.5 * full_error < error_middle < full_error

# Finite exit velocity at the collector
flux_v = solve_fluxes(W, constant(D), constant(n0), v_exit)[1]
flux_v_half = solve_fluxes(W, constant(0.5 * D), constant(n0), v_exit)[1]
exit_shift = extract_meV(q * flux_v, D / W) - true_meV
assert abs(exit_shift + kT_meV * np.log(1 + D / (v_exit * W))) < 0.01
error_with_exit = kT_meV * np.log(flux_v / flux_v_half)
exit_formula = kT_meV * np.log(
    (2 * W / D + 1 / v_exit) / (W / D + 1 / v_exit))
assert abs(error_with_exit - exit_formula) < 0.01

# Majority-hole degeneracy: contribution to apparent narrowing
Nv = 3e19                         # rough valence-band density of states


def fermi_half(eta):
    # energy = t^2 removes the square-root endpoint
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0.0, 8.0)[0]


eta = brentq(lambda value: fermi_half(value) - N / Nv, -8.0, 5.0)
degeneracy_shift = kT_meV * (np.log(N / Nv) - eta)
assert abs(degeneracy_shift + kT_meV * N / Nv / np.sqrt(8)) < 0.05

# Correct J0 of a sample at 301 K, interpreted with ni and kT for 300 K
gap_extrapolated = 1.2            # eV, rough linear extrapolation to 0 K


def log_current_temperature_part(temperature):
    thermal = boltzmann * temperature / q
    return (3 * np.log(temperature)
            - (gap_extrapolated - narrowing) / thermal)


temperature_shift = kT_meV * (
    log_current_temperature_part(T + 1) - log_current_temperature_part(T))
linear_shift = 1e3 * (3 * kT + gap_extrapolated - narrowing) / T
assert np.isclose(temperature_shift, linear_shift, rtol=0.01)

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT_meV:.3f} meV")
print(f"Acceptor doping N: {N:.1e} cm^-3")
print(f"Base width W: {W * 1e7:.0f} nm")
print(f"Minority mobility: {mobility:.0f} cm2/Vs")
print(f"True diffusivity D: {D:.3f} cm2/s")
print(f"Halved diffusivity: {0.5 * D:.3f} cm2/s")
print(f"Doubled diffusivity: {2 * D:.3f} cm2/s")
print(f"Lifetime: {tau * 1e6:.2f} us")
print(f"Diffusion length L: {L * 1e4:.2f} um")
print(f"Intrinsic density ni: {ni:.2e} cm^-3")
print(f"Set narrowing: {true_meV:.1f} meV")
print(f"Factor exp(narrowing/kT): {np.exp(narrowing / kT):.3f}")
print(f"Equilibrium electrons n0: {n0:.3f} cm^-3")
print(f"Narrow-base J0: {J0:.4e} A/cm2")
print(f"Extracted, right D: {found_right:.2f} meV")
print(f"Extracted, halved D: {found_half:.2f} meV")
print(f"Extracted, doubled D: {found_double:.2f} meV")
print(f"ln 2: {np.log(2):.4f}")
print(f"kT ln 2: {full_error:.2f} meV")
print(f"kT ln 2 / set narrowing: {100 * full_error / true_meV:.1f} %")
print(f"Linear estimate, D halved: {0.5 * kT_meV:.2f} meV")
print(f"Linear estimate, D doubled: {-kT_meV:.2f} meV")
print(f"Graded base, D halved, error: {error_graded:.2f} meV")
print(f"Thick, L known, D halved, error: {error_known_L:.2f} meV")
print(f"Thick, tau known, D halved, error: {error_known_tau:.2f} meV")
print(f"Injected, W = L, tau known, D halved, error: {error_middle:.2f} meV")
for other_T in (250.0, 400.0):
    other_error = 1e3 * boltzmann * other_T / q * np.log(2)
    print(f"kT ln 2 at {other_T:.0f} K: {other_error:.2f} meV")
print(f"Base recombination shift: {recombination_shift:.5f} meV")
print(f"Exit velocity v: {v_exit:.1e} cm/s")
print(f"Ratio D/(v W): {D / (v_exit * W):.4f}")
print(f"Exit-velocity shift, right D: {exit_shift:.2f} meV")
print(f"Error with v included, D halved: {error_with_exit:.2f} meV")
print(f"Valence density of states: {Nv:.1e} cm^-3")
print(f"Hole-degeneracy part of narrowing: {degeneracy_shift:.2f} meV")
print(f"Shift if N W is 10% too large: {kT_meV * np.log(1.1):.2f} meV")
print(f"Shift if ni is 5% too large: {-2 * kT_meV * np.log(1.05):.2f} meV")
print(f"Gap extrapolated to 0 K: {gap_extrapolated:.2f} eV")
print(f"Shift if sample is 1 K warmer, saturation current exact: {temperature_shift:.2f} meV")
print("all assertions hold")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Acceptor doping N: 1.0e+19 cm^-3
Base width W: 100 nm
Minority mobility: 250 cm2/Vs
True diffusivity D: 6.463 cm2/s
Halved diffusivity: 3.231 cm2/s
Doubled diffusivity: 12.926 cm2/s
Lifetime: 0.10 us
Diffusion length L: 8.04 um
Intrinsic density ni: 1.00e+10 cm^-3
Set narrowing: 60.0 meV
Factor exp(narrowing/kT): 10.185
Equilibrium electrons n0: 101.849 cm^-3
Narrow-base J0: 1.0546e-11 A/cm2
Extracted, right D: 60.00 meV
Extracted, halved D: 77.92 meV
Extracted, doubled D: 42.08 meV
ln 2: 0.6931
kT ln 2: 17.92 meV
kT ln 2 / set narrowing: 29.9 %
Linear estimate, D halved: 12.93 meV
Linear estimate, D doubled: -25.85 meV
Graded base, D halved, error: 17.92 meV
Thick, L known, D halved, error: 17.92 meV
Thick, tau known, D halved, error: 8.96 meV
Injected, W = L, tau known, D halved, error: 12.94 meV
kT ln 2 at 250 K: 14.93 meV
kT ln 2 at 400 K: 23.89 meV
Base recombination shift: -0.00067 meV
Exit velocity v: 1.0e+07 cm/s
Ratio D/(v W): 0.0646
Exit-velocity shift, right D: -1.62 meV
Error with v included, D halved: 17.12 meV
Valence density of states: 3.0e+19 cm^-3
Hole-degeneracy part of narrowing: -3.03 meV
Shift if N W is 10% too large: 2.46 meV
Shift if ni is 5% too large: -2.52 meV
Gap extrapolated to 0 K: 1.20 eV
Shift if sample is 1 K warmer, saturation current exact: 4.05 meV
all assertions hold
```
